\section*{Question: does doubling the conductivity of a carbonated rinse take four times the CO$_2$ pressure?}

I rinse wafers in water that carries dissolved CO$_2$, and I set its conductivity through the CO$_2$ partial pressure $p$ above the water. The control rule I was given says that the conductivity grows as $\sqrt p$, so that doubling it takes four times the pressure. My set point is a trace level, $p=$ 0.1 Pa (one microbar), where the ionisation of water itself should matter. Where does the square root come from, and what replaces the factor of four at my set point? I would like to see two derivations that do not lean on each other.

\section*{Answer}

With Henry constant $K_H$, first acid constant $K_1$ and ion product of water $K_w$, the hydrogen-ion concentration is
\begin{equation}
h=\sqrt{K_w+K_1K_Hp}. \label{eq:main}
\end{equation}
When $K_1K_Hp\gg K_w$, the conductivity approaches
\begin{equation}
\kappa\to(\Lambda_H+\Lambda_B)\sqrt{K_1K_Hp}, \label{eq:law}
\end{equation}
and doubling it takes four times the pressure. At your set point the two terms under the root in \eqref{eq:main} are comparable. In the model below, doubling then takes a factor of 8.68 in pressure.

\subsection*{Conventions and model values}

The concentrations of H$^+$, OH$^-$ and HCO$_3^-$ are $h$, $o$ and $b$. The symbol $c$ stands for all uncharged dissolved CO$_2$, hydrated or not. The constants are defined by
\begin{equation}
c=K_Hp,\qquad K_w=ho,\qquad K_1=\frac{hb}{c}, \label{eq:defs}
\end{equation}
with concentrations in place of activities and the activity of water set to one. The molar conductivities of the three ions are $\Lambda_H$, $\Lambda_{OH}$ and $\Lambda_B$. I abbreviate
\begin{equation}
s=K_1K_Hp .
\end{equation}
Carbonate, CO$_3^{2-}$, is neglected, and no other ions are present.

For numbers I use a model rinse with these assumed parameters:
\begin{itemize}
\item $K_w=($100 nmol/L$)^2$;
\item $K_1=$ 400 nmol/L;
\item $K_H=$ 300 nmol/L per Pa;
\item $\Lambda_H=$ 350, $\Lambda_{OH}=$ 200 and $\Lambda_B=$ 45, each in S\,cm$^2$/mol.
\end{itemize}
All numerical results below belong to this model.

\subsection*{Derivation 1: mass action and charge balance}

The solution is electrically neutral, so the positive charge equals the negative charge:
\begin{equation}
h=o+b. \label{eq:neutral}
\end{equation}
The definitions \eqref{eq:defs} express both anions through $h$:
\begin{equation}
o=\frac{K_w}{h},\qquad b=\frac{K_1c}{h}=\frac{s}{h}. \label{eq:anions}
\end{equation}
Insert these into \eqref{eq:neutral} and multiply by $h$:
\begin{equation}
h^2=K_w+s .
\end{equation}
A concentration is positive, which selects the positive root. This is \eqref{eq:main}.

For independently migrating ions (Kohlrausch's law), the conductivity is the sum of the three contributions:
\begin{equation}
\kappa=\Lambda_Hh+\Lambda_{OH}\frac{K_w}{h}+\Lambda_B\frac{s}{h}.
\end{equation}
Write the first term as $\Lambda_Hh^2/h=\Lambda_H(K_w+s)/h$ and collect:
\begin{equation}
\kappa=\frac{(\Lambda_H+\Lambda_{OH})K_w+(\Lambda_H+\Lambda_B)s}{\sqrt{K_w+s}}. \label{eq:kappa}
\end{equation}
To reach the regime well above pure water, divide by the proposed law:
\begin{equation}
\frac{\kappa}{(\Lambda_H+\Lambda_B)\sqrt s}
=\frac{1+aK_w/s}{\sqrt{1+K_w/s}},\qquad
a=\frac{\Lambda_H+\Lambda_{OH}}{\Lambda_H+\Lambda_B}. \label{eq:a}
\end{equation}
The right-hand side tends to one as $K_w/s\to0$, which proves \eqref{eq:law}. Since $s$ is proportional to $p$, the ratio $\kappa(4p)/\kappa(p)$ tends to $\sqrt4=2$.

\subsection*{Derivation 2: counting neutral configurations}

This route solves no mass-action equations. It assigns a statistical weight to each possible set of ions in a volume $V$ and averages over the sets.

\paragraph{The weights.} Let the volume hold $m$ ions OH$^-$ and $n$ ions HCO$_3^-$. Neutrality then fixes the number of H$^+$ ions at $N=m+n$. In an ideal dilute solution, $N_i$ independent ions of species $i$ contribute the weight
\begin{equation}
\frac{v_i^{N_i}}{N_i!},\qquad v_i=N_AVc^\circ e^{-\mu_i^\circ/RT}, \label{eq:weight}
\end{equation}
where $c^\circ$ is the standard concentration and $\mu_i^\circ$ the standard chemical potential. For large $N_i$, Stirling's formula turns this weight into the ideal chemical potential $RT\ln(N_i/v_i)=\mu_i^\circ+RT\ln(c_i/c^\circ)$.

The ions are made from a reservoir of water and dissolved CO$_2$:
\begin{equation}
\mathrm{H_2O\rightleftharpoons H^++OH^-},\qquad
\mathrm{CO_2+H_2O\rightleftharpoons H^++HCO_3^-}.
\end{equation}
Each molecule taken from the reservoir contributes a factor $e^{\mu/RT}$, with $\mu=\mu_w^\circ$ for water and $\mu=\mu_c^\circ+RT\ln(K_Hp/c^\circ)$ for CO$_2$. With $\Omega=N_AV$, an H$^+$/OH$^-$ pair therefore carries the factor
\begin{equation}
(\Omega c^\circ)^2e^{-\Delta G_w^\circ/RT}=\Omega^2K_w,
\end{equation}
and an H$^+$/HCO$_3^-$ pair carries
\begin{equation}
(\Omega c^\circ)^2e^{-\Delta G_1^\circ/RT}\,\frac{K_Hp}{c^\circ}=\Omega^2K_1K_Hp=\Omega^2s .
\end{equation}
Here $\Delta G_w^\circ$ and $\Delta G_1^\circ$ are the standard Gibbs energies of the two reactions. They define the constants thermodynamically as $K_w=(c^\circ)^2e^{-\Delta G_w^\circ/RT}$ and $K_1=c^\circ e^{-\Delta G_1^\circ/RT}$.

\paragraph{The sum.} The total weight of all neutral configurations is
\begin{equation}
\Xi=\sum_{m,n\ge0}\frac{(\Omega^2K_w)^m(\Omega^2s)^n}{(m+n)!\,m!\,n!}. \label{eq:sum}
\end{equation}
Group the terms by $N=m+n$. The binomial theorem gives
\begin{equation}
\sum_{m+n=N}\frac{(\Omega^2K_w)^m(\Omega^2s)^n}{m!\,n!}=\frac{X^N}{N!},\qquad X=\Omega^2(K_w+s),
\end{equation}
and what remains is the series of a modified Bessel function:
\begin{equation}
\Xi=\sum_{N\ge0}\frac{X^N}{(N!)^2}=I_0(2\sqrt X).
\end{equation}

\paragraph{The mean number of ions.} The operation $X\,d/dX$ brings down a factor $N$ in each term. With $I_0'=I_1$,
\begin{equation}
\langle N\rangle=X\frac{d\ln\Xi}{dX}=\sqrt X\,\frac{I_1(2\sqrt X)}{I_0(2\sqrt X)} .
\end{equation}
For large $z$, the ratio $I_1(z)/I_0(z)$ equals $1-1/(2z)+O(z^{-2})$. With $z=2\sqrt X$,
\begin{equation}
h=\frac{\langle N\rangle}{\Omega}=\sqrt{K_w+s}\left[1-\frac{1}{4\Omega\sqrt{K_w+s}}+\dots\right]. \label{eq:finite}
\end{equation}
The bracket tends to one as the volume grows, and \eqref{eq:main} follows. For a neutral cube with an edge of 1000 nm at your set point, the Bessel ratio is already 0.9972 in the model.

\paragraph{The anions and the conductivity.} At fixed $N$, the weights in \eqref{eq:sum} form a binomial distribution. Each anion is HCO$_3^-$ with probability
\begin{equation}
\theta=\frac{s}{K_w+s},
\end{equation}
and OH$^-$ with probability $1-\theta$. Every H$^+$ is accompanied by one anion, so independent migration gives
\begin{equation}
\kappa=h\left[\Lambda_H+(1-\theta)\Lambda_{OH}+\theta\Lambda_B\right]. \label{eq:kappa2}
\end{equation}
When $s\gg K_w$, $\theta\to1$ and $h/\sqrt s=1/\sqrt\theta\to1$. Equation \eqref{eq:kappa2} then becomes \eqref{eq:law}.

The pressure rule can be read from the local exponent $\alpha=d\ln\kappa/d\ln p$. Because $d\ln h/d\ln p=\theta/2$ and $d\theta/d\ln p=\theta(1-\theta)$,
\begin{equation}
\alpha=\frac\theta2+\frac{\theta(1-\theta)(\Lambda_B-\Lambda_{OH})}{\Lambda_H+(1-\theta)\Lambda_{OH}+\theta\Lambda_B}. \label{eq:alpha}
\end{equation}
As $\theta\to1$, $\alpha\to1/2$. Integrating over $\ln p$ from $p$ to $4p$ then gives $\ln\kappa(4p)-\ln\kappa(p)\to\frac12\ln4=\ln2$, which is a doubling.

\subsection*{What each route assumes}

\textbf{Both routes} assume one fixed temperature, equilibrium between the gas at pressure $p$ and the liquid, Henry's law, ideal dilute behaviour, no carbonate and no foreign ions. For the conductivity, both take molar conductivities that do not depend on concentration. The square-root law \eqref{eq:law} further requires $K_1K_Hp\gg K_w$.

\textbf{Derivation 1} takes the two mass-action laws as premises and imposes neutrality on the concentrations. It needs no statement about the number of ions or the size of the volume.

\textbf{Derivation 2} takes the equilibrium weights \eqref{eq:weight} as its premise and imposes neutrality on each configuration. It needs a volume large enough that $\Omega\sqrt{K_w+s}\gg1$. It does not presuppose mass action between mean concentrations, but produces it. In the limit of large volume, the mean concentrations are $b=\theta h$ and $o=(1-\theta)h$, so
\begin{equation}
hb=\theta h^2=s,\qquad ho=(1-\theta)h^2=K_w .
\end{equation}

\subsection*{Your set point}

At $p=$ 0.1 Pa the model gives $s/K_w=$ 1.20 and $h=$ 148 nmol/L. Equation \eqref{eq:kappa} gives the following conductivities:
\begin{itemize}
\item without CO$_2$: 5.50 $\mu$S/m;
\item at your set point: 6.90 $\mu$S/m;
\item from the square-root law \eqref{eq:law} at the same pressure: 4.33 $\mu$S/m.
\end{itemize}
The square-root law here predicts less than the conductivity of the CO$_2$-free water, so it cannot serve as the control law at this pressure. The local exponent \eqref{eq:alpha} is 0.190 instead of $1/2$, and four times the pressure multiplies the conductivity by 1.47 instead of 2.

To find the pressure that doubles $\kappa$, set $x=s/K_w$ and use the scaled conductivity
\begin{equation}
f(x)=\frac{\kappa}{(\Lambda_H+\Lambda_B)\sqrt{K_w}}=\frac{a+x}{\sqrt{1+x}},\qquad
f'(x)=\frac{2-a+x}{2(1+x)^{3/2}} .
\end{equation}
The model has $a=$ 1.39. Since $a<2$, $f$ rises throughout $x\ge0$. Let $y$ be the value of $x$ at the doubled conductivity. Squaring $f(y)=2f(x)$ gives, with $g=4f(x)^2$,
\begin{equation}
y^2+(2a-g)y+a^2-g=0 .
\end{equation}
Because $f(x)\ge f(0)=a$, we have $g\ge4a^2>a^2$. The product of the two roots is therefore negative, and there is one positive root:
\begin{equation}
y=\frac{g-2a+\sqrt{g(g+4-4a)}}{2}. \label{eq:double}
\end{equation}
The required pressure factor is $r=y/x$. At your set point $r=$ 8.68, so the new pressure is 0.868 Pa.

The factor exceeds four at every finite $x>0$ in this model. To see this, compare $[2f(x)]^2$ with $[f(4x)]^2$ after multiplying both by $(1+x)(1+4x)$:
\begin{equation}
4(a+x)^2(1+4x)-(a+4x)^2(1+x)=3a^2+15a^2x+(24a-12)x^2 .
\end{equation}
The right-hand side is positive for $a>1/2$. Four times the pressure thus falls short of doubling $\kappa$, and since $f$ rises, more pressure is needed.

At large $x$, $g=4x+8a-4+O(1/x)$, and \eqref{eq:double} reduces to
\begin{equation}
r=4+\frac{6a-3}{x}+O(x^{-2}).
\end{equation}
At $p=$ 100 Pa, \eqref{eq:double} gives $r=$ 4.0045, and the factor of four is recovered. At one microbar, use \eqref{eq:kappa} for the set point and \eqref{eq:double} for the step in pressure.